# First-Order Diffraction Efficiency of a Thin Amorphous–Crystalline Stripe Grating: a program that tests the result

```python
"""
Result under test: a thin grating of equal amorphous and crystalline stripes
sends the fraction  eta_1 = |tau_c - tau_a|^2 / pi^2  of the incident power
into its +1 order, when the period is much longer than the wavelength.

tau_a, tau_c : complex transmission amplitudes of the uniform films, scaled
               so that |tau|^2 is the transmitted fraction of the power
Time factor exp(-i omega t); complex index n + i kappa; lengths in nm.
Light enters from air at normal incidence; orders are counted in the glass.
The film indices are rough typical values for Ge2Sb2Te5 near 1550 nm.
"""
import numpy as np
from scipy.linalg import expm

wavelength = 1550.0
period = 20000.0
thickness = 30.0
n_air, n_glass = 1.0, 1.444
n_amorphous = 4.0 + 0.05j
n_crystalline = 6.5 + 1.0j
k0 = 2 * np.pi / wavelength


def film_tau(n_film, d):
    """Multiple-reflection sum for a uniform film, scaled to power."""
    r_front = (n_air - n_film) / (n_air + n_film)
    r_back = (n_film - n_glass) / (n_film + n_glass)
    t_front = 2 * n_air / (n_air + n_film)
    t_back = 2 * n_film / (n_film + n_glass)
    phase = np.exp(1j * k0 * n_film * d)
    t = t_front * t_back * phase / (1 + r_front * r_back * phase**2)
    return np.sqrt(n_glass / n_air) * t


def efficiency(tau_1, tau_2):
    """The derived formula."""
    return abs(tau_1 - tau_2)**2 / np.pi**2


# One period, sampled at cell midpoints; u = x / period
cells = 20000
u = (np.arange(cells) + 0.5) / cells - 0.5


def stripes(tau_out, tau_in, fraction=0.5):
    return np.where(abs(u) < fraction / 2, tau_in, tau_out)


def fourier(profile, m):
    """Fourier coefficient from its definition, by averaging."""
    return np.mean(profile * np.exp(-2j * np.pi * m * u))


def rigorous(length, n_out, n_in, d, pol, m_max):
    """Coupled-wave solution of Maxwell's equations for the stripe film.
    Returns power-scaled amplitudes of transmitted and reflected orders."""
    m = np.arange(-m_max, m_max + 1)
    size = len(m)
    gap = m[:, None] - m[None, :]
    unit = np.eye(size)

    def convolution(f_out, f_in):
        return f_out * unit + (f_in - f_out) * 0.5 * np.sinc(gap / 2)

    kx = m * wavelength / length
    y_in = np.sqrt(n_air**2 - kx**2 + 0j)
    y_out = np.sqrt(n_glass**2 - kx**2 + 0j)
    eps = convolution(n_out**2, n_in**2)
    if pol == "TE":                      # electric field along the stripes
        up, down = unit, np.diag(kx**2) - eps
    else:                                # magnetic field along the stripes
        up = np.linalg.inv(convolution(1 / n_out**2, 1 / n_in**2))
        down = kx[:, None] * np.linalg.inv(eps) * kx[None, :] - unit
        y_in, y_out = y_in / n_air**2, y_out / n_glass**2
    zero = np.zeros((size, size))
    p = expm(k0 * d * np.block([[zero, up], [down, zero]]))
    p11, p12 = p[:size, :size], p[:size, size:]
    p21, p22 = p[size:, :size], p[size:, size:]
    system = np.block([[p11 - 1j * p12 * y_in, -unit],
                       [p21 - 1j * p22 * y_in, -1j * np.diag(y_out)]])
    source = -np.concatenate([(p11 + 1j * p12 * y_in)[:, m_max],
                              (p21 + 1j * p22 * y_in)[:, m_max]])
    answer = np.linalg.solve(system, source)
    y_incident = y_in[m_max].real
    reflected = answer[:size] * np.sqrt(y_in.real / y_incident)
    transmitted = answer[size:] * np.sqrt(y_out.real / y_incident)
    return transmitted, reflected


tau_a = film_tau(n_amorphous, thickness)
tau_c = film_tau(n_crystalline, thickness)
eta = efficiency(tau_c, tau_a)

# Film formula, with phase, against boundary matching of the wave equation
for n_film in (n_amorphous, n_crystalline):
    for d in (thickness, 140.0):
        matched = rigorous(period, n_film, n_film, d, "TE", 0)[0][0]
        assert abs(matched - film_tau(n_film, d)) < 1e-10

# Fourier coefficients, also for unequal stripes, against the general law
for fraction in (0.5, 0.3):
    for m in (1, 2, 3):
        law = (tau_c - tau_a) * np.sin(np.pi * m * fraction) / (np.pi * m)
        direct = fourier(stripes(tau_a, tau_c, fraction), m)
        assert abs(direct - law) < 1e-6
grating = stripes(tau_a, tau_c)
eta_direct = abs(fourier(grating, 1))**2
assert abs(eta_direct / eta - 1) < 1e-6
assert abs(abs(fourier(grating, -1))**2 / eta - 1) < 1e-6

# Power fraction in the first-order lobe of a finite Gaussian beam
per_period, periods = 128, 128
x = (np.arange(per_period * periods) + 0.5) / per_period - periods / 2
beam = np.exp(-(x / 10)**2)
inside = abs((x + 0.5) % 1 - 0.5) < 0.25
spectrum = abs(np.fft.fft(beam * np.where(inside, tau_c, tau_a)))**2
order = np.fft.fftfreq(len(x), 1 / per_period)
lobe = (order > 0.5) & (order < 1.5)
eta_beam = spectrum[lobe].sum() / (len(x) * np.sum(beam**2))
assert abs(eta_beam / eta - 1) < 1e-3    # sampling error is about 2e-4

# Power balance; the cut at order 400 leaves out about 0.1 percent
eta_zero = abs(fourier(grating, 0))**2
assert abs(eta_zero - abs(tau_a + tau_c)**2 / 4) < 1e-10
side_sum = sum(abs(fourier(grating, m))**2 + abs(fourier(grating, -m))**2
               for m in range(1, 401))
side_total = abs(tau_c - tau_a)**2 / 4
assert abs(side_sum / side_total - 1) < 2e-3
mean_power = np.mean(abs(grating)**2)
assert abs(eta_zero + side_total - mean_power) < 1e-10

# Amplitude and phase parts
phi = np.angle(tau_c / tau_a)
part_amplitude = (abs(tau_c) - abs(tau_a))**2 / np.pi**2
part_phase = 4 * abs(tau_c * tau_a) * np.sin(phi / 2)**2 / np.pi**2
assert abs((part_amplitude + part_phase) / eta_direct - 1) < 1e-6
limit_opaque = abs(fourier(stripes(0.0, 1.0), 1))**2
limit_phase = abs(fourier(stripes(-1.0, 1.0), 1))**2
assert abs(limit_opaque - 1 / np.pi**2) < 1e-6
assert abs(limit_phase - 4 / np.pi**2) < 1e-6

# Rigorous solver: energy conservation without absorption, convergence
for pol in ("TE", "TM"):
    t_orders, r_orders = rigorous(5000.0, 4.0, 6.5, thickness, pol, 25)
    total = np.sum(abs(t_orders)**2) + np.sum(abs(r_orders)**2)
    assert abs(total - 1) < 1e-8


def rigorous_first(length, pol, refine=1):
    m_max = refine * (int(5 * length / wavelength) + 10)
    t_orders = rigorous(length, n_amorphous, n_crystalline,
                        thickness, pol, m_max)[0]
    return abs(t_orders[m_max + 1])**2


lengths = (3000.0, 5000.0, 10000.0, 20000.0, 40000.0)
exact = {(s, pol): rigorous_first(s, pol)
         for s in lengths for pol in ("TE", "TM")}
for pol in ("TE", "TM"):
    finer = rigorous_first(period, pol, 2)
    assert abs(finer / exact[period, pol] - 1) < 0.01


def worst(length):
    return max(abs(exact[length, pol] / eta - 1) for pol in ("TE", "TM"))


# The thin-grating error must be small at 40 um and larger at 3 um;
# in between it oscillates with the period and need not change steadily
assert worst(40000.0) < wavelength / 40000.0
assert worst(40000.0) < worst(3000.0)

# Blurred edges: linear ramps of the given width between the stripes
blur = 1000.0
half = blur / period / 2
ramp = np.interp(abs(u), [0.25 - half, 0.25 + half], [1.0, 0.0])
eta_blur = abs(fourier(tau_a + (tau_c - tau_a) * ramp, 1))**2
assert abs(eta_blur / (eta * np.sinc(blur / period)**2) - 1) < 1e-5

eta_duty = abs(fourier(stripes(tau_a, tau_c, 0.45), 1))**2
shrink = 0.06 * thickness
tau_thinned = (np.exp(1j * k0 * n_air * shrink)
               * film_tau(n_crystalline, thickness - shrink))


def change(value):
    return 100 * (value / eta - 1)


print(f"wavelength {wavelength:.0f} nm, period {period / 1000:.0f} um")
print(f"film thickness {thickness:.0f} nm, glass index {n_glass:.3f}")
print(f"amorphous index {n_amorphous:.2f}")
print(f"crystalline index {n_crystalline:.2f}")
print(f"tau_a = {tau_a:.4f}, |tau_a|^2 = {abs(tau_a)**2:.4f}")
print(f"tau_c = {tau_c:.4f}, |tau_c|^2 = {abs(tau_c)**2:.4f}")
print(f"tau_c - tau_a = {tau_c - tau_a:.4f}")
print(f"|tau_c - tau_a|^2 = {abs(tau_c - tau_a)**2:.4f}")
print(f"phase of tau_c relative to tau_a: {np.degrees(phi):.2f} deg")
print(f"eta_1, formula: {100 * eta:.3f} %")
print(f"eta_1, direct Fourier average: {100 * eta_direct:.3f} %")
print(f"eta_1, Gaussian beam lobe: {100 * eta_beam:.3f} %")
print(f"amplitude part of eta_1: {100 * part_amplitude:.3f} %")
print(f"phase part of eta_1: {100 * part_phase:.3f} %")
print(f"zero order: {100 * eta_zero:.2f} %")
print(f"all other orders together: {100 * side_total:.3f} %")
print(f"mean transmitted power: {100 * mean_power:.2f} %")
print(f"share of +1 and -1 in side orders: {200 * eta / side_total:.2f} %")
print(f"limit, clear and opaque stripes: {100 * limit_opaque:.2f} %")
print(f"limit, lossless antiphase stripes: {100 * limit_phase:.2f} %")
sine = wavelength / period
print(f"first-order angle in air: {np.degrees(np.arcsin(sine)):.2f} deg")
print(f"cosine of angle in glass: {np.sqrt(1 - (sine / n_glass)**2):.5f}")
for d in (10.0, 20.0, 30.0, 50.0, 80.0, 120.0):
    value = efficiency(film_tau(n_crystalline, d), film_tau(n_amorphous, d))
    print(f"thickness {d:.0f} nm: eta_1 = {100 * value:.3f} %")
print("Rigorous eta_1 (TE: electric field along stripes; TM: across)")
for s in lengths:
    te, tm = exact[s, "TE"], exact[s, "TM"]
    print(f"period {s / 1000:.0f} um: TE {100 * te:.3f} %, "
          f"TM {100 * tm:.3f} %; change {change(te):+.1f}, "
          f"{change(tm):+.1f} %")
print("Relative change of eta_1 from other neglected effects")
print(f"crystalline fraction 0.45: {change(eta_duty):+.2f} %")
print(f"edges blurred over {blur / 1000:.0f} um: {change(eta_blur):+.2f} %")
print(f"crystalline film 6 % thinner: "
      f"{change(efficiency(tau_thinned, tau_a)):+.2f} %")
for shift, cause in ((-0.5, "uncertainty"), (0.5, "uncertainty"),
                     (0.05, "assumed heating")):
    shifted = film_tau(n_crystalline + shift, thickness)
    print(f"crystalline n {shift:+.2f} ({cause}): "
          f"{change(efficiency(shifted, tau_a)):+.2f} %")
exit_loss = ((n_glass - n_air) / (n_glass + n_air))**2
print(f"reflection at glass exit face: {-100 * exit_loss:+.2f} %")
print("every check passed")
```

It prints:

```
wavelength 1550 nm, period 20 um
film thickness 30 nm, glass index 1.444
amorphous index 4.00+0.05j
crystalline index 6.50+1.00j
tau_a = 0.5858+0.5434j, |tau_a|^2 = 0.6385
tau_c = 0.2160+0.3555j, |tau_c|^2 = 0.1730
tau_c - tau_a = -0.3698-0.1879j
|tau_c - tau_a|^2 = 0.1721
phase of tau_c relative to tau_a: 15.87 deg
eta_1, formula: 1.744 %
eta_1, direct Fourier average: 1.744 %
eta_1, Gaussian beam lobe: 1.744 %
amplitude part of eta_1: 1.487 %
phase part of eta_1: 0.257 %
zero order: 36.27 %
all other orders together: 4.302 %
mean transmitted power: 40.57 %
share of +1 and -1 in side orders: 81.06 %
limit, clear and opaque stripes: 10.13 %
limit, lossless antiphase stripes: 40.53 %
first-order angle in air: 4.44 deg
cosine of angle in glass: 0.99856
thickness 10 nm: eta_1 = 1.030 %
thickness 20 nm: eta_1 = 1.724 %
thickness 30 nm: eta_1 = 1.744 %
thickness 50 nm: eta_1 = 1.257 %
thickness 80 nm: eta_1 = 0.787 %
thickness 120 nm: eta_1 = 3.665 %
Rigorous eta_1 (TE: electric field along stripes; TM: across)
period 3 um: TE 1.678 %, TM 1.724 %; change -3.8, -1.1 %
period 5 um: TE 1.734 %, TM 1.734 %; change -0.6, -0.5 %
period 10 um: TE 1.753 %, TM 1.742 %; change +0.5, -0.1 %
period 20 um: TE 1.746 %, TM 1.743 %; change +0.1, -0.0 %
period 40 um: TE 1.744 %, TM 1.744 %; change +0.0, -0.0 %
Relative change of eta_1 from other neglected effects
crystalline fraction 0.45: -2.45 %
edges blurred over 1 um: -0.82 %
crystalline film 6 % thinner: -8.23 %
crystalline n -0.50 (uncertainty): -22.71 %
crystalline n +0.50 (uncertainty): +22.30 %
crystalline n +0.05 (assumed heating): +2.27 %
reflection at glass exit face: -3.30 %
every check passed
```
